# Choosing the permittivity between two nodes at a planar dielectric interface: verification in Python

```python
"""Result under test: when a planar dielectric interface lies between two nodes
and is parallel to the finite-volume face, and no charge lies between the
nodes, the normal flux is
    D = eps0 * eps_H * (phi_left - phi_right) / h,
    1/eps_H = theta/eps1 + (1 - theta)/eps2        (harmonic mean),
theta = fraction of the node spacing h that lies in layer 1.
If the interface is instead perpendicular to the face and cuts it in two,
the arithmetic mean is right.
Symbols: eps1, eps2 relative permittivities; phi potential (V); D flux density.
Internal units: nm, V, elementary charge e; so D is in e/nm^2.
Example: CaF2 insulator (x < 0) on p-type (111) silicon (x > 0), rough
parameters; depletion width and inversion density are both prescribed, not
an equilibrium pair.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solveh_banded
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve
from scipy.special import gammainc

EPS0 = const.epsilon_0 / (const.e * 1e9)      # e / (V nm)
eps1, eps2 = 7.0, 12.0                        # CaF2, silicon (rough)
t_ins, width = 2.2, 35.0                      # insulator, depletion width, nm
n_acc = 1e18 * 1e-21                          # acceptors, nm^-3
n_inv = 6.5e12 * 1e-14                        # inversion density, nm^-2
b_fh = 1.5                                    # Fang-Howard parameter, nm^-1
h0 = 0.4                                      # node spacing, nm


def harmonic(f, a, b):
    return 1.0 / (f / a + (1.0 - f) / b)


def arithmetic(f, a, b):
    return f * a + (1.0 - f) * b


# ---- Two-dimensional energy minimisation, no face average anywhere ----
def block_permittivity(pixels):
    """Flux through a unit square for unit potential drop along x.
    pixels[ix, iy] = permittivity; bilinear elements; insulated sides."""
    n = pixels.shape[0]
    local = np.array([[4, -1, -2, -1], [-1, 4, -1, -2],
                      [-2, -1, 4, -1], [-1, -2, -1, 4]]) / 6.0
    rows, cols, vals = [], [], []
    for ix in range(n):
        for iy in range(n):
            c = ix * (n + 1) + iy
            nodes = [c, c + n + 1, c + n + 2, c + 1]
            for p in range(4):
                for q in range(4):
                    rows.append(nodes[p])
                    cols.append(nodes[q])
                    vals.append(pixels[ix, iy] * local[p, q])
    size = (n + 1) ** 2
    stiff = coo_matrix((vals, (rows, cols)), shape=(size, size)).tocsr()
    phi = np.zeros(size)
    phi[:n + 1] = 1.0
    free = np.arange(n + 1, size - n - 1)
    rhs = -(stiff @ phi)[free]
    phi[free] = spsolve(stiff[free][:, free].tocsc(), rhs)
    return phi @ (stiff @ phi)


n_pix = 20
for k in (4, 10, 15):
    series = np.full((n_pix, n_pix), eps2)
    series[:k, :] = eps1
    frac = k / n_pix
    k_series = block_permittivity(series)
    k_parallel = block_permittivity(series.T.copy())
    assert abs(k_series - harmonic(frac, eps1, eps2)) < 1e-9
    assert abs(k_parallel - arithmetic(frac, eps1, eps2)) < 1e-9
    if k == 10:
        block_series, block_parallel = k_series, k_parallel
centre = (np.arange(40) + 0.5) / 40 - 0.5
gx, gy = np.meshgrid(centre, centre, indexing="ij")
tilted = np.where(gx + 0.5 * gy < 0, eps1, eps2)
assert np.sum(tilted == eps1) == 800          # equal shares of both layers
block_tilted = block_permittivity(tilted)
assert block_series + 1e-3 < block_tilted < block_parallel - 1e-3

# ---- Excess of the arithmetic over the harmonic mean, symbolically ----
s, e1, e2 = sp.symbols("s e1 e2", positive=True)
ratio = (s * e1 + (1 - s) * e2) * (s / e1 + (1 - s) / e2)
assert sp.simplify(ratio - 1 - s * (1 - s) * (e1 - e2)**2 / (e1 * e2)) == 0


# ---- Sheet charge on the interface: resolved one-dimensional solution ----
def flux_left_resolved(theta_cells, n, h, drop, sheet):
    """D in layer 1 from a resolved energy solution with a sheet charge."""
    dx = h / n
    g = EPS0 * np.where(np.arange(n) < theta_cells, eps1, eps2) / dx
    mat = np.diag(g[:-1] + g[1:]) - np.diag(g[1:-1], 1) - np.diag(g[1:-1], -1)
    load = np.zeros(n - 1)
    load[theta_cells - 1] = sheet
    load[0] += g[0] * drop
    return g[0] * (drop - np.linalg.solve(mat, load)[0])


for k in (3, 5, 8):
    th, drop, sheet = k / 10, 0.12, 0.02
    formula = EPS0 * harmonic(th, eps1, eps2) * (
        drop / h0 - (1 - th) * sheet / (EPS0 * eps2))
    assert abs(flux_left_resolved(k, 10, h0, drop, sheet) - formula) < 1e-11


# ---- Finite-volume Poisson solver and quadrature reference ----
def solve_gate(h, mean, charge_to, gate_charge):
    """charge_to(x): charge per area between the gate and x (e/nm^2).
    Gate charge is given; phi = 0 at x = width."""
    n = int(round((t_ins + width) / h))
    x = -t_ins + h * np.arange(n + 1)
    theta = np.clip(-x[:-1] / h, 0.0, 1.0)
    g = EPS0 * mean(theta, eps1, eps2) / h
    faces = np.concatenate(([-t_ins], x[:-1] + h / 2))
    cell = np.diff(np.array([charge_to(v) for v in faces]))
    cell[0] += gate_charge
    band = np.zeros((2, n))
    band[1] = g
    band[1, 1:] += g[:-1]
    band[0, 1:] = -g[:-1]
    return x, np.append(solveh_banded(band, cell), 0.0)


def exact_drop(start, charge_to, gate_charge):
    """Integral of E from start (-t_ins or 0) to the depletion edge."""
    def d_field(x):
        return gate_charge + charge_to(x)
    total = 0.0
    if start < 0:
        total += quad(d_field, start, 0, epsabs=1e-13)[0] / (EPS0 * eps1)
    for lo, hi in ((0, 2), (2, 6), (6, 15), (15, width)):
        total += quad(d_field, lo, hi, epsabs=1e-13)[0] / (EPS0 * eps2)
    return total


def quantum_charge(b):
    def charge_to(x):
        x = max(x, 0.0)
        return -n_acc * x - n_inv * gammainc(3, b * x)
    return charge_to


charge = quantum_charge(b_fh)
for depth in (1.0, 4.0):                      # cumulative charge vs density
    direct = quad(lambda x: n_inv * b_fh**3 * x**2 * np.exp(-b_fh * x) / 2
                  + n_acc, 0, depth)[0]
    assert abs(direct + charge(depth)) < 1e-12
sigma = n_acc * width + n_inv                 # gate charge, e/nm^2
v_exact = exact_drop(-t_ins, charge, sigma)
phi0_exact = exact_drop(0.0, charge, sigma)

spacings = [h0, h0 / 3, h0 / 9]
err_h, err_a, v_h, v_a = [], [], [], []
for h in spacings:
    x, ph = solve_gate(h, harmonic, charge, sigma)
    _, pa = solve_gate(h, arithmetic, charge, sigma)
    v_h.append(ph[0])
    v_a.append(pa[0])
    err_h.append(ph[0] - v_exact)
    err_a.append(pa[0] - v_exact)
    lost = sigma * h / EPS0 * (1 / harmonic(.5, eps1, eps2)
                               - 1 / arithmetic(.5, eps1, eps2))
    assert abs(ph[0] - pa[0] - lost) < 1e-9   # voltage lost by wrong mean
    assert np.max(np.abs((ph - pa)[x > 0])) < 1e-9   # silicon same at fixed gate charge
    if h == h0:
        left = np.where(x < 0)[0][-1]
        phi_l, phi_r, lost0 = ph[left], ph[left + 1], lost
order_h = np.log(err_h[1] / err_h[2]) / np.log(3)
order_a = np.log(err_a[1] / err_a[2]) / np.log(3)
assert abs(order_h - 2) < 0.1 and abs(order_a - 1) < 0.05
assert abs(err_h[0]) < 0.05 * abs(err_a[0])

# interface potential rebuilt from the two neighbouring nodes
phi0_weighted = (eps1 * phi_l + eps2 * phi_r) / (eps1 + eps2)
phi0_plain = (phi_l + phi_r) / 2
assert abs(phi0_weighted - phi0_exact) < 2e-4
assert abs(phi0_plain - phi0_exact) > 5e-3

# uniform charge in both layers: the omitted term is known in closed form
rho1, rho2 = 0.004, -0.003                    # e/nm^3


def uniform_charge(x):
    return rho1 * (min(x, 0.0) + t_ins) + rho2 * max(x, 0.0)


for h in spacings[:2]:
    v_fv = solve_gate(h, harmonic, uniform_charge, 0.05)[1][0]
    missing = exact_drop(-t_ins, uniform_charge, 0.05) - v_fv
    predicted = h**2 / (8 * EPS0) * (rho2 / eps2 - rho1 / eps1)
    assert abs(missing - predicted) < 1e-8

# node on the interface: the choice of mean disappears
h_node = 0.2
v_node_h = solve_gate(h_node, harmonic, charge, sigma)[1][0]
v_node_a = solve_gate(h_node, arithmetic, charge, sigma)[1][0]
assert abs(v_node_h - v_node_a) < 1e-9
assert abs(v_node_h - v_exact) < 1e-4

# ---- Sizes of neglected effects ----
field_ins = sigma / (EPS0 * eps1)             # V/nm
field_si = sigma / (EPS0 * eps2)
breakdown = 10.0                              # MV/cm, rough
barrier, mass = 2.5, 1.0                      # eV, electron masses, rough
kappa_unit = np.sqrt(2 * mass * const.m_e * const.e) / const.hbar * 1e-9
wkb = 2 * quad(lambda z: kappa_unit * np.sqrt(barrier - field_ins * z),
               0, t_ins)[0]
grade = 0.3                                   # nm, graded interface width
graded = quad(lambda z: 1 / (eps1 + (eps2 - eps1) * z / grade), 0, grade)[0]
shift_graded = sigma / EPS0 * (graded - grade / harmonic(.5, eps1, eps2))
shift_eps = sigma * t_ins / EPS0 * (1 / (eps1 - 0.2) - 1 / eps1)
b_wide = 1.2
wide = quantum_charge(b_wide)
shift_wide = exact_drop(-t_ins, wide, sigma) - v_exact
gap_wide = (solve_gate(h0, harmonic, wide, sigma)[1][0]
            - solve_gate(h0, arithmetic, wide, sigma)[1][0])
assert abs(gap_wide - lost0) < 1e-9           # gap independent of the profile
# Exponential test profile; a real classical layer at these fields is narrower
# (about 0.3 to 0.5 nm) and its grid error larger (about 3 to 5 mV).
decay = 1.0                                   # nm


def classical_charge(x):
    x = max(x, 0.0)
    return -n_acc * x + n_inv * np.expm1(-x / decay)


err_classical = (solve_gate(h0, harmonic, classical_charge, sigma)[1][0]
                 - exact_drop(-t_ins, classical_charge, sigma))
density_error = EPS0 * eps1 / t_ins * lost0   # upper estimate, nm^-2
thermal = const.k * 300 / const.e

eh, ea = harmonic(.5, eps1, eps2), arithmetic(.5, eps1, eps2)
print(f"Permittivity CaF2, silicon (rough): {eps1:.1f}, {eps2:.1f}")
print(f"Insulator thickness: {t_ins:.1f} nm; depletion width: {width:.1f} nm")
print(f"Acceptor density: {n_acc*1e21:.1e} cm^-3")
print(f"Inversion density: {n_inv*1e14:.2e} cm^-2")
print(f"Depletion density: {n_acc*width*1e14:.2e} cm^-2")
print(f"Gate charge / e: {sigma*1e14:.2e} cm^-2")
print(f"Gate charge: {sigma*const.e*1e20:.3f} uC/cm2")
print(f"Fang-Howard b: {b_fh:.2f} nm^-1; mean depth 3/b: {3/b_fh:.2f} nm")
print(f"Node spacing: {h0:.2f} nm")
print(f"Harmonic mean permittivity: {eh:.4f}")
print(f"Arithmetic mean permittivity: {ea:.4f}")
print(f"Excess of arithmetic link: {100*(ea/eh-1):.2f} %")
print(f"2D block, layers in series: {block_series:.4f}")
print(f"2D block, layers side by side: {block_parallel:.4f}")
print(f"Tilt of third block's interface: {np.degrees(np.arctan(.5)):.1f} deg")
print(f"2D block, tilted interface (40x40 pixels): {block_tilted:.3f}")
print(f"Field in CaF2 at interface: {field_ins*10:.3f} MV/cm")
print(f"Field in silicon at interface: {field_si*10:.3f} MV/cm")
print(f"Voltage across insulator: {field_ins*t_ins:.4f} V")
print(f"Gate potential, quadrature: {v_exact:.6f} V")
for h, vh, va, dh, da in zip(spacings, v_h, v_a, err_h, err_a):
    print(f"h = {h:.4f} nm: gate V harmonic {vh:.6f}, arithmetic {va:.6f} V")
    print(f"   errors: harmonic {dh*1e3:.5f} mV, arithmetic {da*1e3:.4f} mV")
print(f"Observed order, harmonic: {order_h:.3f}; arithmetic: {order_a:.3f}")
print(f"Voltage lost by arithmetic link, formula: {lost0*1e3:.4f} mV")
print(f"Same as CaF2 thickness: {lost0/field_ins:.4f} nm")
print(f"Share of insulator voltage: {100*lost0/(field_ins*t_ins):.2f} %")
print(f"Node potentials beside interface: {phi_l:.5f}, {phi_r:.5f} V")
print(f"Interface potential, quadrature: {phi0_exact:.5f} V")
print(f"Interface potential, weighted: {phi0_weighted:.5f} V")
print(f"Interface potential, plain average: {phi0_plain:.5f} V")
print(f"Node on interface, h = {h_node:.1f} nm: gate V {v_node_h:.6f} V")
print(f"   error, either mean: {(v_node_h-v_exact)*1e3:.5f} mV")
print(f"Rough breakdown field assumed: {breakdown:.0f} MV/cm")
print(f"Insulator field / breakdown field: {field_ins*10/breakdown:.2f}")
print(f"Barrier, tunnel mass (rough): {barrier:.1f} eV, {mass:.1f} m_e")
print(f"WKB transmission from silicon band edge: {np.exp(-wkb):.1e}")
print(f"Gate shift, {grade:.1f} nm linear grading: {shift_graded*1e3:.2f} mV")
print(f"Gate shift, CaF2 permittivity lower by 0.2: {shift_eps*1e3:.2f} mV")
print(f"Gate shift, b = {b_wide:.1f} nm^-1: {shift_wide*1e3:.2f} mV")
print(f"   harmonic-arithmetic gap then: {gap_wide*1e3:.4f} mV")
print(f"Exponential test profile, decay length: {decay:.1f} nm")
print(f"   harmonic error with it: {err_classical*1e3:.3f} mV")
print(f"Density error at fixed bias, at most: {density_error*1e14:.2e} cm^-2")
print(f"Thermal voltage at 300 K: {thermal*1e3:.2f} mV")
print("ALL CHECKS PASSED")
```

Printed output:

```
Permittivity CaF2, silicon (rough): 7.0, 12.0
Insulator thickness: 2.2 nm; depletion width: 35.0 nm
Acceptor density: 1.0e+18 cm^-3
Inversion density: 6.50e+12 cm^-2
Depletion density: 3.50e+12 cm^-2
Gate charge / e: 1.00e+13 cm^-2
Gate charge: 1.602 uC/cm2
Fang-Howard b: 1.50 nm^-1; mean depth 3/b: 2.00 nm
Node spacing: 0.40 nm
Harmonic mean permittivity: 8.8421
Arithmetic mean permittivity: 9.5000
Excess of arithmetic link: 7.44 %
2D block, layers in series: 8.8421
2D block, layers side by side: 9.5000
Tilt of third block's interface: 26.6 deg
2D block, tilted interface (40x40 pixels): 8.932
Field in CaF2 at interface: 2.585 MV/cm
Field in silicon at interface: 1.508 MV/cm
Voltage across insulator: 0.5687 V
Gate potential, quadrature: 1.688340 V
h = 0.4000 nm: gate V harmonic 1.688359, arithmetic 1.682690 V
   errors: harmonic 0.01899 mV, arithmetic -5.6499 mV
h = 0.1333 nm: gate V harmonic 1.688343, arithmetic 1.686454 V
   errors: harmonic 0.00321 mV, arithmetic -1.8864 mV
h = 0.0444 nm: gate V harmonic 1.688340, arithmetic 1.687711 V
   errors: harmonic 0.00037 mV, arithmetic -0.6295 mV
Observed order, harmonic: 1.964; arithmetic: 0.999
Voltage lost by arithmetic link, formula: 5.6689 mV
Same as CaF2 thickness: 0.0219 nm
Share of insulator voltage: 1.00 %
Node potentials beside interface: 1.17136, 1.08950 V
Interface potential, quadrature: 1.11964 V
Interface potential, weighted: 1.11966 V
Interface potential, plain average: 1.13043 V
Node on interface, h = 0.2 nm: gate V 1.688341 V
   error, either mean: 0.00063 mV
Rough breakdown field assumed: 10 MV/cm
Insulator field / breakdown field: 0.26
Barrier, tunnel mass (rough): 2.5 eV, 1.0 m_e
WKB transmission from silicon band edge: 2.7e-15
Gate shift, 0.3 nm linear grading: -2.87 mV
Gate shift, CaF2 permittivity lower by 0.2: 16.73 mV
Gate shift, b = 1.2 nm^-1: 49.01 mV
   harmonic-arithmetic gap then: 5.6689 mV
Exponential test profile, decay length: 1.0 nm
   harmonic error with it: 1.334 mV
Density error at fixed bias, at most: 9.97e+10 cm^-2
Thermal voltage at 300 K: 25.85 mV
ALL CHECKS PASSED
```
